OCTOPOLAR RECONSTRUCTION OF NaCl(111) ON A STEPPED SUBSTRATE

QUESTION
A NaCl(111) film covers a substrate with steps one interplanar spacing d high. The film's surface follows the steps and its crystal planes run on across them, so that successive terraces end alternately in a Na plane and a Cl plane. On every terrace a p(2×2) reconstruction removes 3/4 of the ions of the outer plane and 1/4 of those of the next. Find the mean electric field beneath each kind of terrace.

PREMISES
The ions are point charges ±e at unrelaxed lattice sites, without electronic polarisation. Each terrace is treated as laterally infinite, fields are averaged parallel to the surface, and the field outside the film is zero. With cubic lattice constant a, a (1×1) cell has area √3 a²/4, so a full plane carries ±σ with

σ = 4e/(√3 a²), and d = a/(2√3).

"Na apex" and "Cl apex" name the species left in the outer plane. Cumulative charge means the charge per area summed from the surface inward.

WRONG ATTEMPT (its answer is wrong)
(W1) Under a Na apex the planes carry +σ/4, −3σ/4, +σ, −σ, … The outer pair sums to −σ/2. In the gaps below it the cumulative charge alternates between −σ/2 and +σ/2, with mean zero. This terrace is compensated.
(W2) Compensation therefore requires an outer pair that carries −σ/2.
(W3) Under a Cl apex the outer pair carries −σ/4 + 3σ/4 = +σ/2, which is +σ too much.
(W4) Wrong answer: only the Na apex is compensated; beneath a Cl apex a mean field σ/ε₀ points into the film.

SYMPTOM
Take a free slab with a Na apex above and a Cl apex below. In units of σ/4 its planes carry

+1, −3, +4, −4, +4, −4, +3, −1,

and the sum is zero. Now call the mean cumulative charge over two successive inner gaps the uncompensated charge of a face. At any gap the cumulative charges counted from the two faces add up to the slab's total, and so do their means. The wrong attempt assigns 0 to the upper face and +σ to the lower one, hence a total of +σ. The slab is neutral, so the attempt contradicts itself.

FAULTY LINE
(W2) turns a result for one apex into a fixed sign for both. The required charge depends on the third plane, which is +σ under a Na apex and −σ under a Cl apex.

MENDED DERIVATION
1. Let P be the charge per area of the outer pair and q₃ that of the third plane. By Gauss's law the field in a gap, counted positive outward, is −1/ε₀ times the cumulative charge above it.

2. The next two gaps have cumulative charges P and P + q₃, and this pair of values repeats further down. The gaps are equally wide, so the mean field vanishes if

P + q₃/2 = 0, that is, P = −q₃/2.

3. Let s = +1 for a Na apex and s = −1 for a Cl apex. Then

P = sσ/4 − 3sσ/4 = −sσ/2, and q₃ = sσ.

The condition holds for both signs.

4. The potential relative to the outside is 0 at the outer plane, then −sσd/(4ε₀), +sσd/(4ε₀), and so on in alternation. It is linear between planes, so its mean over two successive inner gaps is zero. The interiors below neighbouring terraces therefore have the same mean potential.

5. Cubes confirm this. A (NaCl)₄ cube has its corners at (±a/4, ±a/4, ±a/4), with charge se times the sign of xyz. Along [111] its planes hold charges s(+1, −3, +3, −1)e. Layers of such cubes, one cube per p(2×2) cell and 2d apart, add up to the reconstructed crystal. Multiplied by this charge pattern, any monomial in x, y, z of degree 2 or less is odd in at least one coordinate and sums to zero. Charge, dipole and quadrupole thus vanish for either s, and the first surviving moment is the octopole.

Correct answer: the mean field is zero beneath both kinds of terrace.

SIZE OF THE ERROR
With a = 5.64 Å (compiled value, Wikipedia), σ = 1.16 C/m². The wrong attempt leaves this whole charge on each Cl-apex terrace, which is one e per (1×1) cell or 4e per p(2×2) cell. Its false field is σ/ε₀ = 131 V/nm. The false potential drop per interplanar spacing is

σd/ε₀ = 2e/(3ε₀a) = 21.4 V.

Across an assumed inner region of 12 spacings it reaches 257 V. The correct value is zero, so the whole drop is error.